\section{Pressure loading of a compressed cubic crystal: a worked problem}

\subsection*{Problem}

A model crystal of bcc tantalum is in equilibrium under a uniform pressure $p=50\,\mathrm{GPa}$, which is held fixed over its whole closed surface. The compressed state is the reference state, with volume $V_0$ and deformation gradient $F=I$. Deformations from it are homogeneous, and the energy $U=V_0W$ depends on them through the Lagrangian strain $E=\tfrac12(F^{T}F-I)$ alone. The elastic constants are
\begin{equation}
C_{ijkl}=\left.\frac{\partial^2 W}{\partial E_{ij}\,\partial E_{kl}}\right|_{E=0},
\label{eq:defC}
\end{equation}
with $W$ counted per unit volume of the compressed state. In Voigt notation a cubic crystal has the three constants $C_{11}$, $C_{12}$ and $C_{44}$, and the model lets them grow linearly with pressure,
\begin{equation}
C_{\alpha\beta}(p)=C^{0}_{\alpha\beta}+a_{\alpha\beta}\,p .
\label{eq:linear}
\end{equation}
For $C^{0}_{\alpha\beta}$ the model takes the compiled room-temperature values listed by Blaschke: $C^0_{11}=260.2\,\mathrm{GPa}$, $C^0_{12}=154.4\,\mathrm{GPa}$ and $C^0_{44}=82.55\,\mathrm{GPa}$. The slopes are assumed parameters: $a_{11}=6$, $a_{12}=2$ and $a_{44}=2$.

\begin{enumerate}
\item[(a)] Show that the pressure load has the potential $pV$, and find its nominal stress $P$, the force per unit reference area.
\item[(b)] Derive the second variation of $\Phi=U+pV$ at the compressed state.
\item[(c)] Evaluate its coefficients and decide whether the model crystal is stable against homogeneous deformation.
\item[(d)] A cube of this crystal has the edge $L=10\,\mathrm{nm}$ in the compressed state, with edges along the cubic axes. Find the changes of $\Phi$ and $U$, to second order, for a stretch $e=0.01$ along one edge at fixed lateral dimensions, and for a simple shear $x_1=X_1+\gamma X_2$ with $\gamma=0.01$.
\end{enumerate}

\subsection*{Solution}

\paragraph{(a) Potential of the load.}
The force on a deformed surface element with outward normal $n$ and area $da$ is $-p\,n\,da$. Nanson's formula, $n\,da=JF^{-T}N\,dA$ with $J=\det F$, refers it to the reference element $N\,dA$:
\begin{equation}
-p\,n\,da=P\,N\,dA,\qquad P=-p\,J\,F^{-T}.
\label{eq:P}
\end{equation}
The nominal stress thus depends on the configuration. In a virtual displacement $\delta x$ the load does the work
\begin{equation}
\delta A=-p\oint \delta x\cdot n\,da=-p\int \operatorname{div}\delta x\,dv=-p\,\delta V ,
\end{equation}
where the uniform pressure stands outside the integral and the divergence theorem applies because the surface is closed. Since $p$ is fixed, the work between two configurations is $-p(V_2-V_1)$ on every path. The load is therefore conservative, with potential $pV=pV_0J$. Jacobi's formula $\partial J/\partial F=JF^{-T}$ confirms that $P=-\partial(pJ)/\partial F$.

\paragraph{(b) Second variation.}
The total potential is
\begin{equation}
\Phi=V_0\,(W+pJ).
\end{equation}
Equilibrium at $F=I$ requires $\partial W/\partial F=-pI$. Because $\partial W/\partial F=F\,\partial W/\partial E$, this gives $\partial W/\partial E=-pI$ at $E=0$, and
\begin{equation}
W=W_0-p\operatorname{tr}E+\tfrac12 C_{ijkl}E_{ij}E_{kl}+O(E^3).
\label{eq:W}
\end{equation}
The volume ratio follows from $J^2=\det(I+2E)$. To second order,
\begin{equation}
J^2=1+2\operatorname{tr}E+2\left[(\operatorname{tr}E)^2-\operatorname{tr}E^2\right]+O(E^3),
\end{equation}
and the square root is
\begin{equation}
J=1+\operatorname{tr}E+\tfrac12(\operatorname{tr}E)^2-\operatorname{tr}E^2+O(E^3).
\label{eq:J}
\end{equation}
In the sum $W+pJ$ the linear terms cancel:
\begin{equation}
\frac{\Phi-\Phi_0}{V_0}=\tfrac12 B_{ijkl}E_{ij}E_{kl}+O(E^3),
\end{equation}
\begin{equation}
B_{ijkl}=C_{ijkl}+p\,(\delta_{ij}\delta_{kl}-\delta_{ik}\delta_{jl}-\delta_{il}\delta_{jk}).
\end{equation}
For the cubic crystal the components are
\begin{equation}
B_{11}=C_{11}-p,\qquad B_{12}=C_{12}+p,\qquad B_{44}=C_{44}-p .
\label{eq:B}
\end{equation}

Now let $F=I+tH$ and $\varepsilon=\tfrac12(H+H^{T})$. Then $E=t\varepsilon+\tfrac12t^2H^{T}H$. As no term linear in $E$ is left, the part of order $t^2$ in $E$ does not enter at second order, and
\begin{equation}
\left.\frac{d^2\Phi}{dt^2}\right|_{t=0}=V_0\,B_{ijkl}\,\varepsilon_{ij}\varepsilon_{kl}.
\label{eq:second}
\end{equation}
An infinitesimal rotation has $\varepsilon=0$ and contributes nothing.

\paragraph{(c) Coefficients and stability.}
Equation~\eqref{eq:linear} gives, for the first constant,
\begin{equation}
C_{11}=260.2\,\mathrm{GPa}+6\times 50\,\mathrm{GPa}=560.2\,\mathrm{GPa},
\end{equation}
and Eq.~\eqref{eq:B} then gives
\begin{equation}
B_{11}=560.2\,\mathrm{GPa}-50\,\mathrm{GPa}=510.2\,\mathrm{GPa}.
\end{equation}
The other constants follow in the same way:

\begin{center}
\begin{tabular}{lccc}
\hline
Index & $C^0$ (GPa) & $C(p)$ (GPa) & $B(p)$ (GPa)\\
\hline
11 & 260.2 & 560.2 & 510.2\\
12 & 154.4 & 254.4 & 304.4\\
44 & 82.55 & 182.55 & 132.55\\
\hline
\end{tabular}
\end{center}

With $\varepsilon_i$ for the diagonal strains, the quadratic form separates into squares:
\begin{align}
\tfrac12B_{ijkl}\varepsilon_{ij}\varepsilon_{kl}={}&\tfrac12K(\varepsilon_1+\varepsilon_2+\varepsilon_3)^2
+\tfrac13G'\left[(\varepsilon_1-\varepsilon_2)^2+(\varepsilon_2-\varepsilon_3)^2+(\varepsilon_3-\varepsilon_1)^2\right]\nonumber\\
&+2B_{44}\left(\varepsilon_{12}^2+\varepsilon_{23}^2+\varepsilon_{13}^2\right),
\label{eq:squares}
\end{align}
with
\begin{equation}
K=\frac{B_{11}+2B_{12}}{3}=\frac{C_{11}+2C_{12}+p}{3},\qquad
G'=\frac{B_{11}-B_{12}}{2}=\frac{C_{11}-C_{12}}{2}-p .
\end{equation}
The form is positive for every $\varepsilon\neq0$ if and only if $K$, $G'$ and $B_{44}$ are all positive. Here
\begin{equation}
K=373.0\,\mathrm{GPa},\qquad G'=102.9\,\mathrm{GPa},\qquad B_{44}=132.55\,\mathrm{GPa}.
\end{equation}
The model crystal at $50\,\mathrm{GPa}$ is therefore stable against small homogeneous strains under fixed pressure.

\paragraph{(d) Energies of the cube.}
In the stretch, $\varepsilon_{11}=e$ and the volume grows by $eL^3$. Hence
\begin{equation}
\Delta\Phi=\tfrac12(C_{11}-p)\,e^2L^3
=\tfrac12\,(510.2\,\mathrm{GPa})\,(0.01)^2\,(10\,\mathrm{nm})^3
=159\,\mathrm{eV}.
\end{equation}
The potential of the load rises by
\begin{equation}
p\,\Delta V=p\,e\,L^3=(50\,\mathrm{GPa})\,(0.01)\,(10\,\mathrm{nm})^3=3121\,\mathrm{eV}.
\end{equation}
Since $\Delta U=\Delta\Phi-p\,\Delta V$, the energy $U$ of the crystal falls by $2962\,\mathrm{eV}$, while the total potential rises.

In the simple shear, $J=1$ and $\varepsilon_{12}=\gamma/2$. The volume is unchanged, so that
\begin{equation}
\Delta\Phi=\Delta U=\tfrac12(C_{44}-p)\,\gamma^2L^3
=\tfrac12\,(132.55\,\mathrm{GPa})\,(0.01)^2\,(10\,\mathrm{nm})^3
=41.4\,\mathrm{eV}.
\end{equation}
The term $-p$ appears although the load does no work. It comes from the linear term of Eq.~\eqref{eq:W}: the shear has $E_{22}=\gamma^2/2$, which contributes $-p\gamma^2/2$ to $W$. With $C_{44}$ in place of $C_{44}-p$ the result would be $57.0\,\mathrm{eV}$, too large by $\tfrac12p\gamma^2L^3=15.6\,\mathrm{eV}$.